# Why Born-level X-ray intensities cannot tell an upright trapezoid from an inverted one: a numerical check

```python
"""Upright and inverted symmetric trapezoidal lines have equal Born intensities.

Result under test: with F(qx,qz) = integral rho(x,z) exp(-i(qx x + qz z)) dx dz,
turning a symmetric trapezoid of real uniform density upside down about its
mid-height (z = 0) changes F into its complex conjugate, so |F|^2 is unchanged
at all real qx, qz.
Symbols: HEIGHT h, PITCH p, MEAN_HALF m (half-width at mid-height), SLOPE t
(half-width = m - t z; t > 0 is upright, t < 0 is inverted). Lengths are in nm.
delta and beta define the refractive index 1 - delta + i beta; chi = index^2 - 1.
Coupled waves include multiple forward scattering, which the Born level omits.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

PITCH, HEIGHT, BOTTOM, TOP = 40.0, 60.0, 24.0, 14.0
MEAN_HALF = (BOTTOM + TOP) / 4
SLOPE = (BOTTOM - TOP) / (2 * HEIGHT)
G = 2 * np.pi / PITCH
ORDERS = np.arange(1, 5)
QX = G * ORDERS
QZ = np.linspace(-0.6, 0.6, 121)
NODES, WEIGHTS = np.polynomial.legendre.leggauss(48)


def shape_amplitude(qx, qz, half_width, density=None, centre=None,
                    z_range=(-HEIGHT / 2, HEIGHT / 2), cuts=()):
    """Two-dimensional Gauss quadrature of the defining integral."""
    qx, qz = np.atleast_1d(qx), np.atleast_1d(qz)
    edges = sorted([*z_range, *cuts])
    total = np.zeros((len(qx), len(qz)), complex)
    for low, high in zip(edges[:-1], edges[1:]):
        z = (low + high) / 2 + (high - low) / 2 * NODES
        wz = (high - low) / 2 * WEIGHTS
        a = half_width(z)
        rho = np.ones_like(z) if density is None else density(z)
        middle = np.zeros_like(z) if centre is None else centre(z)
        x = middle[:, None] + a[:, None] * NODES
        across = (WEIGHTS * np.exp(-1j * qx[:, None, None] * x)).sum(-1) * a
        total += (across * rho * wz) @ np.exp(-1j * np.outer(z, qz))
    return total


def wall(slope):
    return lambda z: MEAN_HALF - slope * z


def sinc_pair(qx, qz, slope):
    return (np.sinc((qz + slope * qx) * HEIGHT / 2 / np.pi),
            np.sinc((qz - slope * qx) * HEIGHT / 2 / np.pi))


def closed_amplitude(qx, qz, slope):
    plus, minus = sinc_pair(qx, qz, slope)
    return HEIGHT / qx * (np.sin(qx * MEAN_HALF) * (plus + minus)
                          - 1j * np.cos(qx * MEAN_HALF) * (plus - minus))


def closed_intensity(qx, qz, slope):
    plus, minus = sinc_pair(qx, qz, slope)
    return (HEIGHT / qx)**2 * (plus**2 + minus**2
                              - 2 * plus * minus * np.cos(2 * qx * MEAN_HALF))


def mismatch(first, second):
    """Largest intensity difference, as a fraction of the peak of its order."""
    return np.max(np.abs(first - second).max(axis=1) / first.max(axis=1))


def intensity(*args, **kwargs):
    return np.abs(shape_amplitude(*args, **kwargs))**2


# Quadrature against closed forms, and the conjugation relation.
F_up = shape_amplitude(QX, QZ, wall(SLOPE))
F_inv = shape_amplitude(QX, QZ, wall(-SLOPE))
I_up, I_inv = np.abs(F_up)**2, np.abs(F_inv)**2
area = HEIGHT * 2 * MEAN_HALF
assert np.max(np.abs(F_up - closed_amplitude(QX[:, None], QZ, SLOPE))) < 1e-9 * area
assert np.max(np.abs(I_up - closed_intensity(QX[:, None], QZ, SLOPE))) < 1e-9 * area**2
assert np.max(np.abs(F_inv - F_up.conj())) < 1e-9 * area
assert np.max(np.abs(F_inv - F_up)) > 0.05 * area
born_mismatch = mismatch(I_up, I_inv)
assert born_mismatch < 1e-9

# Both lines standing on the same base: only an additional phase appears.
on_base_up = shape_amplitude(QX, QZ, lambda z: wall(SLOPE)(z - HEIGHT / 2),
                             z_range=(0, HEIGHT))
on_base_inv = shape_amplitude(QX, QZ, lambda z: wall(-SLOPE)(z - HEIGHT / 2),
                              z_range=(0, HEIGHT))
assert np.max(np.abs(on_base_inv - np.exp(-1j * QZ * HEIGHT) * on_base_up.conj())) < 1e-9 * area

# A curved profile with real, height-dependent density obeys the same rule.
def curved(z):
    return 9 + 2 * np.sin(0.07 * z + 0.4)


def graded(z):
    return 1 + 0.2 * np.tanh(z / 15)


curved_up = intensity(QX, QZ, curved, graded)
curved_inv = intensity(QX, QZ, lambda z: curved(-z), lambda z: graded(-z))
assert mismatch(curved_up, curved_inv) < 1e-9

# The wall angle itself is visible, but its effect starts quadratically.
rectangle = intensity(QX, QZ, wall(0.0))
rectangle_mismatch = mismatch(I_up, rectangle)
assert rectangle_mismatch > 0.02
qx0, qz0 = 2 * G, 0.05
I_vertical = intensity(qx0, qz0, wall(0.0))[0, 0]
changes = [intensity(qx0, qz0, wall(np.tan(np.radians(d))))[0, 0] - I_vertical
           for d in (0.5, 1.0)]
assert abs(changes[1] / changes[0] - 4) < 0.2

# Lean: point inversion retains the lean; a vertical flip reverses it.
lean = np.tan(np.radians(1.0))
lean_up = intensity(QX, QZ, wall(SLOPE), centre=lambda z: lean * z)
lean_same = intensity(QX, QZ, wall(-SLOPE), centre=lambda z: lean * z)
lean_reversed = intensity(QX, QZ, wall(-SLOPE), centre=lambda z: -lean * z)
assert mismatch(lean_up, lean_same) < 1e-9
lean_mismatch = mismatch(lean_up, lean_reversed)
assert lean_mismatch > 1e-3

# A uniform slab below the line affects only the zero-order rod.
SLAB = 50.0
q_all = np.r_[0.0, QX]
slab = shape_amplitude(q_all, QZ, lambda z: np.full_like(z, PITCH / 2),
                       z_range=(-HEIGHT / 2 - SLAB, -HEIGHT / 2))
with_slab_up = np.abs(shape_amplitude(q_all, QZ, wall(SLOPE)) + slab)**2
with_slab_inv = np.abs(shape_amplitude(q_all, QZ, wall(-SLOPE)) + slab)**2
assert mismatch(with_slab_up[1:], with_slab_inv[1:]) < 1e-8
i0 = np.argmin(np.abs(QZ - qz0))
rod_up, rod_inv = with_slab_up[0, i0], with_slab_inv[0, i0]
rod_change = abs(rod_up - rod_inv) / rod_up
assert rod_change > 0.01

# Material inputs: rough mass densities and a rough absorption length.
ENERGY_KEV, SI_DENSITY, OXIDE_DENSITY, ABSORPTION_MM = 17.0, 2.33, 2.2, 0.6
si_electrons = SI_DENSITY * const.N_A * 14 / 28.09 * 1e-21
oxide_electrons = OXIDE_DENSITY * const.N_A * 30 / 60.08 * 1e-21
wavelength = const.h * const.c / (ENERGY_KEV * 1e3 * const.e) * 1e9
k = 2 * np.pi / wavelength
r_e = const.physical_constants["classical electron radius"][0] * 1e9
delta = r_e * wavelength**2 * si_electrons / (2 * np.pi)
beta = wavelength / (4 * np.pi * ABSORPTION_MM * 1e6)
chi = (1 - delta + 1j * beta)**2 - 1

# A cap known to lie on top distinguishes the models. If it is turned over with
# the line, the tie returns, exactly so if the densities share one
# complex phase, as the real ones used here do.
CAP = 10.0
cut = HEIGHT / 2 - CAP


def capped(z, value):
    return np.where(z > cut, value, 1.0)


ratio = oxide_electrons / si_electrons
cap_up = intensity(QX, QZ, wall(SLOPE), lambda z: capped(z, ratio), cuts=(cut,))
cap_inv = intensity(QX, QZ, wall(-SLOPE), lambda z: capped(z, ratio), cuts=(cut,))
cap_turned = intensity(QX, QZ, wall(-SLOPE), lambda z: capped(-z, ratio), cuts=(-cut,))
assert mismatch(cap_up, cap_turned) < 1e-9
cap_mismatch = mismatch(cap_up, cap_inv)
assert cap_mismatch > 1e-4

# Uniform complex density is harmless; mixed complex phases are not.
phase_density = 1 + 0.3j
uniform_complex_up = intensity(QX, QZ, wall(SLOPE), lambda z: phase_density + 0 * z)
uniform_complex_inv = intensity(QX, QZ, wall(-SLOPE), lambda z: phase_density + 0 * z)
assert mismatch(uniform_complex_up, uniform_complex_inv) < 1e-9
mixed_up = intensity(QX, QZ, wall(SLOPE), lambda z: capped(z, phase_density), cuts=(cut,))
mixed_turned = intensity(QX, QZ, wall(-SLOPE), lambda z: capped(-z, phase_density), cuts=(-cut,))
mixed_mismatch = mismatch(mixed_up, mixed_turned)
assert mixed_mismatch > 1e-3


def order_qz(angle, order):
    kx = k * np.sin(angle)
    return np.sqrt(k**2 - (kx + order * G)**2) - k * np.cos(angle)


angle0 = brentq(lambda a: order_qz(a, 2) - qz0, -np.pi / 3, np.pi / 3)
ANGLES = np.r_[angle0, np.radians(np.linspace(-60, 60, 61))]


def coupled_waves(slope, contrast, max_order=12, steps=600):
    """Diffraction efficiencies of orders 1 to 4 from forward coupled waves."""
    n = np.arange(-max_order, max_order + 1)
    kx = k * np.sin(ANGLES)[None, :] + n[:, None] * G
    kz = np.sqrt(k**2 - kx**2)
    relative_kz = kz - kz[max_order]
    root = np.sqrt(kz)
    separation = n[:, None] - n[None, :]

    def operator(z):
        a = MEAN_HALF - slope * z
        fourier = 2 * a / PITCH * np.sinc(separation * G * a / np.pi)
        return fourier, np.exp(1j * relative_kz * z)

    def derivative(waves, parts):
        fourier, phase = parts
        return (0.5j * k**2 * contrast / root * phase.conj()
                * (fourier @ (phase * waves / root)))

    waves = np.zeros((len(n), len(ANGLES)), complex)
    waves[max_order] = 1
    dz = HEIGHT / steps
    start = operator(-HEIGHT / 2)
    for step in range(steps):
        z = -HEIGHT / 2 + step * dz
        middle, end = operator(z + dz / 2), operator(z + dz)
        d1 = derivative(waves, start)
        d2 = derivative(waves + dz / 2 * d1, middle)
        d3 = derivative(waves + dz / 2 * d2, middle)
        d4 = derivative(waves + dz * d3, end)
        waves = waves + dz / 6 * (d1 + 2 * d2 + 2 * d3 + d4)
        start = end
    return np.abs(waves[max_order + ORDERS])**2


# Weak-scattering limit against the Born formula in the actual geometry.
qz_orders = np.array([order_qz(ANGLES, n) for n in ORDERS])
kz_orders = qz_orders + k * np.cos(ANGLES)
born_efficiency = (np.abs(k**2 * chi / (2 * PITCH))**2
                   * closed_intensity(QX[:, None], qz_orders, SLOPE)
                   / (kz_orders * k * np.cos(ANGLES)))
weak = coupled_waves(SLOPE, chi * 1e-3) * 1e6
assert mismatch(born_efficiency, weak) < 1e-4

# Multiple scattering makes a small difference, linear in contrast if lossless.
wave_up, wave_inv = coupled_waves(SLOPE, chi), coupled_waves(-SLOPE, chi)
wave_mismatch = mismatch(wave_up, wave_inv)
lossless = mismatch(coupled_waves(SLOPE, chi.real), coupled_waves(-SLOPE, chi.real))
half_contrast = mismatch(coupled_waves(SLOPE, chi.real / 2),
                         coupled_waves(-SLOPE, chi.real / 2))
more_orders = mismatch(coupled_waves(SLOPE, chi, 20), coupled_waves(-SLOPE, chi, 20))
assert wave_mismatch < 0.05
assert abs(lossless / half_contrast - 2) < 0.1
assert abs(more_orders / wave_mismatch - 1) < 0.05

example_up = shape_amplitude(qx0, qz0, wall(SLOPE))[0, 0]
example_inv = shape_amplitude(qx0, qz0, wall(-SLOPE))[0, 0]
s_plus, s_minus = sinc_pair(qx0, qz0, SLOPE)
print(f"pitch, height: {PITCH:.0f}, {HEIGHT:.0f} nm")
print(f"bottom, top width: {BOTTOM:.0f}, {TOP:.0f} nm")
print(f"mean half-width m: {MEAN_HALF:.2f} nm")
print(f"wall slope t: {SLOPE:.5f}")
print(f"wall angle from vertical: {np.degrees(np.arctan(SLOPE)):.2f} deg")
print(f"photon energy: {ENERGY_KEV:.1f} keV")
print(f"wavelength: {wavelength:.5f} nm")
print(f"example order 2: qx = {qx0:.5f}, qz = {qz0:.5f} nm^-1")
print(f"sample rotation for it: {np.degrees(angle0):.2f} deg")
print(f"qx*m: {qx0 * MEAN_HALF:.4f} rad")
print(f"u+, u-: {(qz0 + SLOPE*qx0)*HEIGHT/2:.4f}, {(qz0 - SLOPE*qx0)*HEIGHT/2:.4f} rad")
print(f"S+, S-: {s_plus:.5f}, {s_minus:.5f}")
print(f"F upright: {example_up.real:.3f} {example_up.imag:+.3f}i nm^2")
print(f"F inverted: {example_inv.real:.3f} {example_inv.imag:+.3f}i nm^2")
print(f"|F|^2 upright: {abs(example_up)**2:.2f} nm^4")
print(f"|F|^2 inverted: {abs(example_inv)**2:.2f} nm^4")
print(f"|F|^2 vertical walls: {I_vertical:.2f} nm^4")
print(f"change for 0.5 deg walls: {changes[0]:.3f} nm^4")
print(f"change for 1.0 deg walls: {changes[1]:.3f} nm^4")
print(f"ratio of these changes: {changes[1] / changes[0]:.3f}")
print("mismatch = largest sampled difference / sampled peak of same order, orders 1-4")
print(f"Born mismatch, upright/inverted: {born_mismatch:.1e}")
print(f"Born mismatch, upright/vertical: {100*rectangle_mismatch:.2f} %")
print(f"1 deg lean, reversed by flip: {100*lean_mismatch:.2f} %")
print(f"oxide/silicon electron density: {ratio:.4f}")
print(f"{CAP:.0f} nm oxide on top of both: {100*cap_mismatch:.3f} %")
print(f"cap contrast 1+0.3i, all turned over: {100*mixed_mismatch:.2f} %")
print(f"slab thickness for qx=0 test: {SLAB:.0f} nm")
print(f"qx=0 rod at qz={QZ[i0]:.3f} nm^-1, change: {100*rod_change:.2f} %")
print(f"rough Si, oxide density: {SI_DENSITY:.2f}, {OXIDE_DENSITY:.2f} g/cm^3")
print(f"rough Si absorption length: {ABSORPTION_MM:.1f} mm")
print(f"silicon delta, beta: {delta:.3e}, {beta:.3e}")
print(f"phase shift through line height: {k*delta*HEIGHT:.5f} rad")
print(f"absorbed in line height: {-np.expm1(-HEIGHT/(ABSORPTION_MM*1e6)):.2e}")
print(f"critical grazing angle: {np.degrees(np.sqrt(2*delta)):.3f} deg")
print("coupled waves: sample rotations -60 to 60 deg")
print(f"example efficiency, Born: {born_efficiency[1, 0]:.5e}")
print(f"example efficiency, upright: {wave_up[1, 0]:.5e}")
print(f"example efficiency, inverted: {wave_inv[1, 0]:.5e}")
print(f"multiple-scattering mismatch: {100*wave_mismatch:.4f} %")
print(f"same, without absorption: {100*lossless:.4f} %")
print(f"same, lossless half contrast: {100*half_contrast:.4f} %")
print("success")
```

It prints:

```
pitch, height: 40, 60 nm
bottom, top width: 24, 14 nm
mean half-width m: 9.50 nm
wall slope t: 0.08333
wall angle from vertical: 4.76 deg
photon energy: 17.0 keV
wavelength: 0.07293 nm
example order 2: qx = 0.31416, qz = 0.05000 nm^-1
sample rotation for it: -9.15 deg
qx*m: 2.9845 rad
u+, u-: 2.2854, 0.7146 rad
S+, S-: 0.33051, 0.91704
F upright: 37.273 -110.639i nm^2
F inverted: 37.273 +110.639i nm^2
|F|^2 upright: 13630.20 nm^4
|F|^2 inverted: 13630.20 nm^4
|F|^2 vertical walls: 1578.94 nm^4
change for 0.5 deg walls: 148.733 nm^4
change for 1.0 deg walls: 592.708 nm^4
ratio of these changes: 3.985
mismatch = largest sampled difference / sampled peak of same order, orders 1-4
Born mismatch, upright/inverted: 1.4e-15
Born mismatch, upright/vertical: 96.12 %
1 deg lean, reversed by flip: 40.18 %
oxide/silicon electron density: 0.9460
10 nm oxide on top of both: 2.936 %
cap contrast 1+0.3i, all turned over: 25.93 %
slab thickness for qx=0 test: 50 nm
qx=0 rod at qz=0.050 nm^-1, change: 30.47 %
rough Si, oxide density: 2.33, 2.20 g/cm^3
rough Si absorption length: 0.6 mm
silicon delta, beta: 1.668e-06, 9.673e-09
phase shift through line height: 0.00862 rad
absorbed in line height: 1.00e-04
critical grazing angle: 0.105 deg
coupled waves: sample rotations -60 to 60 deg
example efficiency, Born: 1.80437e-07
example efficiency, upright: 1.81988e-07
example efficiency, inverted: 1.78868e-07
multiple-scattering mismatch: 1.8978 %
same, without absorption: 1.8978 %
same, lossless half contrast: 0.9534 %
success
```
